# Does Barrett's formula contain the quantum-critical T² law?: a program that tests the result

```python
"""
Result under test: Barrett's formula
    eps(T) = C / [ (T1/2) coth(T1/(2T)) - T0 ]
has theta(T) = C/eps(T) with theta(T)-theta(0) = T1/(exp(T1/T)-1),
which tends to T1 exp(-T1/T) and contains no T^2 term, even at T0 = T1/2.
A dispersive branch omega^2 = gap^2 + (c q)^2 in three dimensions does give
T^2 when gap << T << W, where W = c*Q and Q is the radius of the q sphere.

Symbols: T1 local-mode energy, T0 classical Curie-Weiss temperature,
C Curie constant, all in kelvin (hbar = k = 1 in the algebra).
Local model: H = p^2/2 + a u^2/2 + b u^4/4 - field*u, mass 1, a = 1;
J is the mean-field coupling between sites.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.optimize import brentq

mp.mp.dps = 60


def barrett_theta(T, T1, T0):
    return 0.5 * T1 / np.tanh(0.5 * T1 / T) - T0


def departure(T, T1):
    return T1 / np.expm1(T1 / T)


# ---------- local quantum model by diagonalization ----------
SIZE = 80
lower = np.diag(np.sqrt(np.arange(1, SIZE)), 1)
U = (lower + lower.T) / np.sqrt(2.0)
U4 = U @ U @ U @ U
H0 = np.diag(np.arange(SIZE) + 0.5)


def mean_u(field, T, b):
    energy, vec = np.linalg.eigh(H0 + 0.25 * b * U4 - field * U)
    weight = np.exp(-(energy - energy[0]) / T)
    diag_u = np.sum(vec * (U @ vec), axis=0)
    return float(np.sum(weight * diag_u) / np.sum(weight))


# first-order stiffness shift is 3 b <u^2>
for T in (0.15, 0.5, 1.0):
    b, field = 1e-4, 1e-3
    shift = (field / mean_u(field, T, b) - 1.0) / b
    assert abs(shift / (1.5 / np.tanh(0.5 / T)) - 1) < 3e-3

# complete mean-field susceptibility against Barrett's formula
b, J, field = 1e-3, 1.0005, 1e-5
for T in (0.2, 0.5):
    u_eq = brentq(lambda u: mean_u(field + J * u, T, b) - u, 0.0, 0.05,
                  xtol=1e-13)
    inverse_chi = field / u_eq
    from_barrett = 3 * b * barrett_theta(T, 1.0, (J - 1.0) / (3 * b))
    assert abs(inverse_chi / from_barrett - 1) < 0.02

# strongly anharmonic site: activation energy is its own first excitation
b_strong, field = 1.0, 1e-3
levels = np.linalg.eigvalsh(H0 + 0.25 * b_strong * U4)
site_gap = levels[1] - levels[0]


def site_inverse(T):
    return field / mean_u(field, T, b_strong)


rest = site_inverse(site_gap / 60)
d12 = abs(site_inverse(site_gap / 12) - rest)
d15 = abs(site_inverse(site_gap / 15) - rest)
site_activation = np.log(d12 / d15) / 3.0 * site_gap
assert abs(site_activation / site_gap - 1) < 2e-3

# ---------- low-temperature law from the coth definition ----------


def mp_departure(x):
    """[theta(T)-theta(0)]/T1 at x = T1/T, from coth itself."""
    return (mp.coth(mp.mpf(x) / 2) - 1) / 2


for x in (5, 10, 20, 40):
    ratio = mp_departure(x) / mp.exp(-x)
    assert abs((ratio - 1) / mp.exp(-x) - 1) < 0.01
activation = mp.log(mp_departure(30) / mp_departure(40)) / 10
assert abs(activation - 1) < 1e-10
assert mp_departure(40) * 40**8 < 1e-5 * mp_departure(20) * 20**8
assert abs(barrett_theta(10.0, 1.0, 0.0) - (10 + 1 / 120)) < 1e-5


def log_slope(x):
    return x / (-np.expm1(-x))


for x in (0.5, 1.6, 8.0):
    h = mp.mpf("1e-8")
    numeric = (mp.log(mp_departure(x * mp.exp(-h)))
               - mp.log(mp_departure(x * mp.exp(h)))) / (2 * h)
    assert abs(float(numeric) - log_slope(x)) < 1e-8

# ---------- dispersive branch ----------
NODE, WEIGHT = np.polynomial.legendre.leggauss(400)


def band_thermal(T, gap, W):
    """Sphere average of n(omega)/omega."""
    top = min(W, np.sqrt((gap + 45 * T)**2 - gap**2))
    q = 0.5 * top * (NODE + 1)
    omega = np.sqrt(gap**2 + q**2)
    f = 3 * q**2 / W**3 / omega / np.expm1(omega / T)
    return float(0.5 * top * np.sum(WEIGHT * f))


def band_zero_point(gap, W):
    """Sphere average of 1/(2 omega), minus its gapless value."""
    if gap == 0:
        return 0.0
    root = np.sqrt(W**2 + gap**2)
    z = 0.5 * gap**2 * (W / (root + W) - np.arcsinh(W / gap))
    return 1.5 * z / W**3


def band_top(T1, gap):
    return np.sqrt(5 / 3 * (T1**2 - gap**2))


def band_theta(T, T1, theta0, stiff, W):
    """Self-consistent theta, with gap^2 = stiff*theta."""
    gap0 = np.sqrt(stiff * theta0)
    base = band_zero_point(gap0, W)

    def mismatch(theta):
        gap = np.sqrt(stiff * theta)
        change = band_thermal(T, gap, W) + band_zero_point(gap, W) - base
        return theta0 + T1**2 * change - theta
    high = theta0 + T1**2 * band_thermal(T, gap0, W)
    low = theta0 if theta0 > 0 else 1e-8 * high
    return brentq(mismatch, low, high, xtol=1e-18, rtol=1e-13)


def t2_law(T, W):
    return np.pi**2 * T**2 / (2 * W**3)


assert abs(band_thermal(0.02, 0.0, 1.0) / t2_law(0.02, 1.0) - 1) < 1e-4
assert abs(band_thermal(0.02, 2e-4, 1.0) / t2_law(0.02, 1.0) - 1) < 0.03
T, gap = 0.005, 0.3
activated = 3 * np.sqrt(np.pi * gap / 2) * T**1.5 * np.exp(-gap / T)
assert abs(band_thermal(T, gap, 1.0) / activated - 1) < 0.01

# simple cubic lattice, nearest-neighbour coupling, gapless: c^2 = 1/6
t, w = np.polynomial.legendre.leggauss(80)
t, w = 0.5 * (t + 1), 0.5 * w
q_axis, w_axis = np.pi * t**3, 3 * t**2 * w
s_axis = 2 * np.sin(q_axis / 2)**2 / 3
omega = np.sqrt(s_axis[:, None, None] + s_axis[None, :, None]
                + s_axis[None, None, :])
lattice = []
for T in (0.02, 0.04):
    f = 1 / (omega * np.expm1(omega / T))
    lattice.append(float(np.einsum("ijk,i,j,k->", f, w_axis, w_axis, w_axis,
                                   optimize=True)))
    assert abs(lattice[-1] / (T**2 / 12 * 6**1.5) - 1) < 0.01
lattice_slope = np.log2(lattice[1] / lattice[0])
assert abs(lattice_slope - 2) < 0.02

# ---------- worked example: a model band ----------
# T1, T0, C and the gap are roughly those of strontium titanate, but W is
# inferred from T1, not from the crystal's dispersion. W = 100 K means a mode
# velocity near 1.3 km/s, against several km/s in the crystal. With such a
# steep branch, and T1 and the gap held, the band departure at 10 K falls
# below Barrett's, so the comparison below holds for the model band only.
T1, T0, C, gap = 80.0, 36.0, 8.0e4, 20.0
theta0 = T1 / 2 - T0
stiff = gap**2 / theta0
W = band_top(T1, gap)
mev = 1e3 * const.k / const.e
print(f"T1 = {T1:.0f} K = {T1*mev:.3f} meV; T0 = {T0:.0f} K; C = {C:.0f} K")
print(f"theta(0) = {theta0:.2f} K; eps(0) = {C/theta0:.0f}")
print("Barrett: T, eps, departure of theta, T1*exp(-T1/T), log slope")
for T in (5.0, 10.0, 20.0, 40.0):
    eps = C / barrett_theta(T, T1, T0)
    print(f" {T:.0f} K: eps {eps:.1f}; {departure(T, T1):.4e} K; "
          f"{T1*np.exp(-T1/T):.4e} K; slope {log_slope(T1/T):.3f}")
drop = 1 - theta0 / barrett_theta(10.0, T1, T0)
print(f"relative fall of eps from 0 to 10 K = {100*drop:.3f} %")

edges = [T1 / brentq(lambda x: log_slope(x) - p, 0.01, 20)
         for p in (1.5, 2.0, 2.5)]
print(f"log slope 1.5, 2, 2.5 at T = {edges[0]:.1f}, {edges[1]:.1f}, "
      f"{edges[2]:.1f} K")
grid = np.linspace(30, 60, 31)
theta_grid = barrett_theta(grid, T1, T0)
fit = np.polyfit(grid**2, theta_grid, 1)
misfit = np.max(np.abs(np.polyval(fit, grid**2) - theta_grid))
print(f"T^2 fit, 30-60 K: theta = {fit[1]:.3f} K + {fit[0]:.5f} T^2/K")
print(f" largest misfit {misfit:.3f} K; theta spans {theta_grid[0]:.2f} "
      f"to {theta_grid[-1]:.2f} K")

print(f"strong anharmonic site: gap {site_gap:.5f}, fitted activation "
      f"{site_activation:.5f} (model units)")
print(f"cubic lattice, gapless: log slope = {lattice_slope:.4f}")

# critical case: theta(0) = 0 is set separately in each model;
# T0 = T1/2 is the critical value for Barrett's formula only
W_crit = band_top(T1, 0.0)
print(f"critical Barrett T0 = {T1/2:.0f} K; band top W = {W_crit:.2f} K")
print("theta: Barrett, gapless band, T^2 law, self-consistent band")
for T in (2.0, 5.0, 10.0):
    print(f" {T:.0f} K: {departure(T, T1):.3e}; "
          f"{T1**2*band_thermal(T, 0.0, W_crit):.4f}; "
          f"{T1**2*t2_law(T, W_crit):.4f}; "
          f"{band_theta(T, T1, 0.0, stiff, W_crit):.4f} K")
slopes = []
for T in (4.0, 0.004):
    up = band_theta(1.05 * T, T1, 0.0, stiff, W_crit)
    down = band_theta(T / 1.05, T1, 0.0, stiff, W_crit)
    slopes.append(np.log(up / down) / (2 * np.log(1.05)))
assert 2 < slopes[1] < slopes[0] < 2.3
print(f"self-consistent log slope: {slopes[0]:.3f} at 4 K, "
      f"{slopes[1]:.3f} at 0.004 K")

# ---------- neglected effects, for the example's numbers ----------
print(f"soft-mode gap = {gap:.0f} K = {gap*mev:.3f} meV; W = {W:.1f} K; "
      f"gap^2/theta = {stiff:.0f} K")
print("departure of theta: Barrett, fixed-gap band, self-consistent band")
for T in (5.0, 10.0, 20.0):
    print(f" {T:.0f} K: {departure(T, T1):.3e}; "
          f"{T1**2*band_thermal(T, gap, W):.4f}; "
          f"{band_theta(T, T1, theta0, stiff, W)-theta0:.4f} K")
spread = [T1**2 * band_thermal(10.0, g, band_top(T1, g)) for g in (15., 25.)]
print(f"anisotropy, 10 K: gap 15 K gives {spread[0]:.4f} K, "
      f"gap 25 K gives {spread[1]:.4f} K")

# local frequency stiffens together with <u^2>, in the self-consistent
# harmonic approximation; T1 is the full local frequency, units with T1 = 1.
# Exact diagonalization of this quartic site gives a factor of 0.63 at 10 K
# and an activation energy of 78 K instead of 80 K.
coupling = stiff / T1
bare = 1 - coupling / 2


def local_stiffness(T):
    return brentq(lambda s: bare + coupling / (2 * np.sqrt(s))
                  / np.tanh(np.sqrt(s) / (2 * T)) - s, 0.5, 3.0,
                  xtol=1e-15, rtol=1e-14)


T = 0.08
numeric_factor = (local_stiffness(T) - 1) / (coupling / np.expm1(1 / T))
factor = 1 / (1 + coupling / 4)
assert abs(numeric_factor / factor - 1) < 1e-3
print(f"zero-point share of local stiffness = {coupling/2:.4f}")
print(f"self-consistent harmonic factor on exponential = {factor:.4f}")

# bias field that shifts 1/eps as much as heating from 0 to 10 K
beta = 8e9
target = departure(10.0, T1) / C
P_bias = np.sqrt(target / (3 * beta * const.epsilon_0))
alpha = theta0 / (C * const.epsilon_0)
E_bias = alpha * P_bias
P_true = brentq(lambda p: alpha * p + beta * p**3 - E_bias, 0, 2 * P_bias,
                xtol=1e-16)
step = 1e-3 * P_true


def field_of(p):
    return alpha * p + beta * p**3


slope_E = (field_of(P_true + step) - field_of(P_true - step)) / (2 * step)
assert abs((slope_E - alpha) * const.epsilon_0 / target - 1) < 0.02
print(f"quartic Landau coefficient = {beta:.1e} V m^5/C^3 (rough)")
print(f"equivalent bias at 10 K: {E_bias*1e-8:.3e} MV/cm, "
      f"P = {P_bias*100:.4f} uC/cm2")
print("tests ok")
```

Output:

```
T1 = 80 K = 6.894 meV; T0 = 36 K; C = 80000 K
theta(0) = 4.00 K; eps(0) = 20000
Barrett: T, eps, departure of theta, T1*exp(-T1/T), log slope
 5 K: eps 20000.0; 9.0028e-06 K; 9.0028e-06 K; slope 16.000
 10 K: eps 19866.7; 2.6846e-02 K; 2.6837e-02 K; slope 8.003
 20 K: eps 14565.1; 1.4926e+00 K; 1.4653e+00 K; slope 4.075
 40 K: eps 4842.2; 1.2521e+01 K; 1.0827e+01 K; slope 2.313
relative fall of eps from 0 to 10 K = 0.667 %
log slope 1.5, 2, 2.5 at T = 91.5, 50.2, 35.8 K
T^2 fit, 30-60 K: theta = 2.870 K + 0.00844 T^2/K
 largest misfit 0.608 K; theta spans 9.97 to 32.64 K
strong anharmonic site: gap 1.40504, fitted activation 1.40504 (model units)
cubic lattice, gapless: log slope = 2.0053
critical Barrett T0 = 40 K; band top W = 103.28 K
theta: Barrett, gapless band, T^2 law, self-consistent band
 2 K: 3.399e-16; 0.1147; 0.1147; 0.0207 K
 5 K: 9.003e-06; 0.7167; 0.7167; 0.1457 K
 10 K: 2.685e-02; 2.8662; 2.8669; 0.6459 K
self-consistent log slope: 2.134 at 4 K, 2.063 at 0.004 K
soft-mode gap = 20 K = 1.723 meV; W = 100.0 K; gap^2/theta = 100 K
departure of theta: Barrett, fixed-gap band, self-consistent band
 5 K: 9.003e-06; 0.0241; 0.0146 K
 10 K: 2.685e-02; 0.5622; 0.3220 K
 20 K: 1.493e+00; 5.0125; 2.4858 K
anisotropy, 10 K: gap 15 K gives 0.8274 K, gap 25 K gives 0.3855 K
zero-point share of local stiffness = 0.6250
self-consistent harmonic factor on exponential = 0.7619
quartic Landau coefficient = 8.0e+09 V m^5/C^3 (rough)
equivalent bias at 10 K: 7.096e-05 MV/cm, P = 0.1257 uC/cm2
tests ok
```
